# Poling of Randomly Oriented Ferroelectric Grains: Reversal Versus Six Polar Directions: a program that tests the result

```python
"""Mean polarization fraction of randomly oriented ferroelectric grains.

Result under test: after ideal poling the mean cosine c between the
polarization of a grain and the field is
  1/2                                   if only 180-degree reversal is possible,
  (3 sqrt(2)/pi) arctan(1/sqrt(2))      if all six cube-axis directions are.
Ps: spontaneous polarization, E: poling field, Ec: coercive field along the
polar axis. Names ending in _180 and _six refer to the two cases.
Material parameters are rough typical values for hafnium-zirconium oxide.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial.transform import Rotation

# ---------- closed forms ----------
mean_180 = 0.5
mean_six = 3 * np.sqrt(2) / np.pi * np.arctan(1 / np.sqrt(2))
square_180 = 1 / 3
square_six = 1 / 3 + 2 / (np.sqrt(3) * np.pi)
spread_180 = np.sqrt(square_180 - mean_180**2)
spread_six = np.sqrt(square_six - mean_six**2)

# ---------- example parameters, SI ----------
MV_CM = 1e8          # V/m in one MV/cm
UC_CM2 = 1e-2        # C/m^2 in one uC/cm^2
Ps = 50 * UC_CM2
E = 3 * MV_CM
Ec = 1 * MV_CM
E_breakdown = 4.5 * MV_CM
eps_r = 30.0
thickness = 10e-9
grain_width = 10e-9
device_width = 50e-9
nonpolar_fraction = 0.2
young = 200e9
axis_strain = 0.03
temperature = 300.0
grains = int(round((device_width / grain_width)**2))

# ---------- sphere quadrature from the definition ----------
m = 1500
u = (np.arange(m) + 0.5) / m
z, phi = np.meshgrid(u, u * np.pi / 2, indexing="ij")
rho = np.sqrt(1 - z**2)
components = [rho * np.cos(phi), rho * np.sin(phi), z]
largest = np.maximum(np.maximum(components[0], components[1]), z)
quad_180 = components[0].mean()
quad_six = largest.mean()
assert abs(quad_180 - mean_180) < 2e-5      # square-root edge at the pole
assert abs(quad_six - mean_six) < 5e-6
assert abs((largest**2).mean() - square_six) < 5e-6

# ---------- integrals over one sector of a cube-face cone ----------
for angle in (0.1, 0.4, 0.7):
    theta_max = np.arctan(1 / np.cos(angle))
    polar = quad(lambda t: np.cos(t) * np.sin(t), 0, theta_max)[0]
    assert abs(polar - 0.5 / (1 + np.cos(angle)**2)) < 1e-12
sector = quad(lambda a: 1 / (1 + np.cos(a)**2), 0, np.pi / 4)[0]
sector_formula = np.arctan(1 / np.sqrt(2)) / np.sqrt(2)
assert abs(sector - sector_formula) < 1e-12

# ---------- random grains with explicit energy minimization ----------
rng = np.random.default_rng(2024)
N = 400000
axes = Rotation.from_quat(rng.normal(size=(N, 4))).as_matrix()
directions = np.concatenate([axes, -axes], axis=2)   # six unit vectors
index = np.arange(N)
energy = -directions[:, 2, :]                        # field along lab z
best = np.argmin(energy, axis=1)
pol_six = directions[index, :, best]
pair = np.array([2, 5])                              # one line, two signs
choice = pair[np.argmin(energy[:, pair], axis=1)]
pol_180 = directions[index, :, choice]
c_six, c_180 = pol_six[:, 2], pol_180[:, 2]


def agrees(samples, expected, extra=0.0):
    """True within five standard errors plus a stated numerical error."""
    error = samples.std() / np.sqrt(len(samples))
    return abs(samples.mean() - expected) < 5 * error + extra


assert agrees(c_180, mean_180) and agrees(c_six, mean_six)
assert agrees(c_180**2, square_180) and agrees(c_six**2, square_six)
for level in (0.2, 0.5, 0.8):                        # uniform cosine
    assert agrees((c_180 < level).astype(float), level)
worst = 1 / np.sqrt(3)
assert worst - 1e-12 < c_six.min() < worst + 0.02

# grains that must change axis, and the field energy they gain
moved = best % 3 != 2
assert agrees(moved.astype(float), 2 / 3)
gain_fraction = 1.5 * (mean_six - mean_180)
assert agrees((c_six - c_180)[moved], gain_fraction)

# spread between devices with a finite number of grains
for c, spread in ((c_180, spread_180), (c_six, spread_six)):
    device_means = c.reshape(-1, grains).mean(axis=1)
    assert abs(device_means.std() / (spread / np.sqrt(grains)) - 1) < 0.03

# polarization jump across a vertical boundary between independent grains
jump_180 = np.sqrt(1 - square_180)
jump_six = np.sqrt(1 - square_six)
for p, jump in ((pol_180, jump_180), (pol_six, jump_six)):
    differences = p[0::2, 0] - p[1::2, 0]
    assert agrees(differences**2, jump**2)

# ---------- incomplete switching: work must exceed 2 Ps Ec ----------
limited_180 = 0.5 * (1 - (Ec / E)**2)
start = rng.choice(pair, size=N)
c0 = directions[index, 2, start]
final = np.where(E * (-2 * c0) > 2 * Ec, -c0, c0)
assert agrees(final, limited_180)

limited_six = 0.0                                    # sphere quadrature
for component in components:
    for sign in (1, -1):
        initial = sign * component
        switches = E * (largest - initial) > 2 * Ec
        limited_six += np.where(switches, largest, initial).mean() / 6
start = rng.integers(0, 6, size=N)
c0 = directions[index, 2, start]
final = np.where(E * (c_six - c0) > 2 * Ec, c_six, c0)
assert agrees(final, limited_six, extra=5e-4)        # step edges on the grid

# ---------- sizes of neglected effects ----------
dielectric = const.epsilon_0 * (eps_r - 1) * E
sheet_180 = Ps * jump_180 / (2 * const.epsilon_0 * eps_r)
sheet_six = Ps * jump_six / (2 * const.epsilon_0 * eps_r)
elastic_cost = 0.5 * young * axis_strain**2
field_gain = gain_fraction * Ps * E
grain_volume = grain_width**2 * thickness
thermal_ratio = Ps * E * grain_volume / (const.k * temperature)

# ---------- output ----------
print(f"closed form, 180-degree only: {mean_180:.6f}")
print(f"closed form, six directions: {mean_six:.6f}")
print(f"sphere quadrature, 180-degree only: {quad_180:.6f}")
print(f"sphere quadrature, six directions: {quad_six:.6f}")
print(f"random grains, number: {N}")
print(f"random grains, 180-degree only: {c_180.mean():.4f}")
print(f"random grains, six directions: {c_six.mean():.4f}")
print(f"arctan(1/sqrt2): {np.arctan(1/np.sqrt(2)):.6f} rad")
print(f"sector integral: {sector:.6f}")
print(f"ratio six / 180-degree: {mean_six/mean_180:.4f}")
print(f"mean square cosine, 180-degree: {square_180:.4f}")
print(f"mean square cosine, six: {square_six:.4f}")
print(f"grain spread of cosine, 180-degree: {spread_180:.4f}")
print(f"grain spread of cosine, six: {spread_six:.4f}")
print(f"worst cosine, six: {worst:.4f}")
print(f"worst angle, six: {np.degrees(np.arccos(worst)):.2f} deg")
print(f"input Ps: {Ps/UC_CM2:.1f} uC/cm2")
print(f"input poling field: {E/MV_CM:.1f} MV/cm")
print(f"input coercive field: {Ec/MV_CM:.1f} MV/cm")
print(f"input relative permittivity: {eps_r:.0f}")
print(f"input film thickness: {thickness*1e9:.0f} nm")
print(f"input grain width: {grain_width*1e9:.0f} nm")
print(f"input device width: {device_width*1e9:.0f} nm")
print(f"ideal remanence, 180-degree: {Ps*mean_180/UC_CM2:.2f} uC/cm2")
print(f"ideal remanence, six: {Ps*mean_six/UC_CM2:.2f} uC/cm2")
print(f"ideal remanence, 180-degree: {Ps*mean_180:.4f} C/m2")
print(f"ideal remanence, six: {Ps*mean_six:.4f} C/m2")
print(f"grains per device: {grains}")
dev_180 = Ps * spread_180 / np.sqrt(grains) / UC_CM2
dev_six = Ps * spread_six / np.sqrt(grains) / UC_CM2
print(f"device spread, 180-degree: {dev_180:.2f} uC/cm2")
print(f"device spread, six: {dev_six:.2f} uC/cm2")
print(f"threshold-limited fraction, 180-degree: {limited_180:.4f}")
print(f"threshold-limited fraction, six: {limited_six:.3f}")
print(f"input nonpolar volume fraction: {nonpolar_fraction:.2f}")
polar = (1 - nonpolar_fraction) * Ps / UC_CM2
print(f"remanence with nonpolar part, 180-degree: {polar*mean_180:.1f} uC/cm2")
print(f"remanence with nonpolar part, six: {polar*mean_six:.1f} uC/cm2")
print(f"linear dielectric part at field: {dielectric/UC_CM2:.2f} uC/cm2")
print(f"rms boundary charge, 180-degree: {Ps*jump_180/UC_CM2:.1f} uC/cm2")
print(f"rms boundary charge, six: {Ps*jump_six/UC_CM2:.1f} uC/cm2")
print(f"bare boundary field, 180-degree: {sheet_180/MV_CM:.1f} MV/cm")
print(f"bare boundary field, six: {sheet_six/MV_CM:.1f} MV/cm")
print(f"fraction of grains changing axis: {moved.mean():.3f}")
print(f"gain per changing grain over Ps E: {gain_fraction:.4f}")
print(f"field-energy gain per changing grain: {field_gain/1e6:.1f} MJ/m3")
print(f"input Young modulus: {young/1e9:.0f} GPa")
print(f"input axis-change strain: {axis_strain:.3f}")
print(f"elastic cost, one axis held, others free: {elastic_cost/1e6:.1f} MJ/m3")
print(f"one-axis elastic cost / field gain: {elastic_cost/field_gain:.2f}")
print(f"input breakdown field: {E_breakdown/MV_CM:.1f} MV/cm")
print(f"poling field / breakdown field: {E/E_breakdown:.2f}")
print(f"input temperature: {temperature:.0f} K")
print(f"Ps E times grain volume / kT: {thermal_ratio:.2e}")
print("tests ok")
```

Output:

```
closed form, 180-degree only: 0.500000
closed form, six directions: 0.831190
sphere quadrature, 180-degree only: 0.500001
sphere quadrature, six directions: 0.831190
random grains, number: 400000
random grains, 180-degree only: 0.4993
random grains, six directions: 0.8313
arctan(1/sqrt2): 0.615480 rad
sector integral: 0.435210
ratio six / 180-degree: 1.6624
mean square cosine, 180-degree: 0.3333
mean square cosine, six: 0.7009
grain spread of cosine, 180-degree: 0.2887
grain spread of cosine, six: 0.1000
worst cosine, six: 0.5774
worst angle, six: 54.74 deg
input Ps: 50.0 uC/cm2
input poling field: 3.0 MV/cm
input coercive field: 1.0 MV/cm
input relative permittivity: 30
input film thickness: 10 nm
input grain width: 10 nm
input device width: 50 nm
ideal remanence, 180-degree: 25.00 uC/cm2
ideal remanence, six: 41.56 uC/cm2
ideal remanence, 180-degree: 0.2500 C/m2
ideal remanence, six: 0.4156 C/m2
grains per device: 25
device spread, 180-degree: 2.89 uC/cm2
device spread, six: 1.00 uC/cm2
threshold-limited fraction, 180-degree: 0.4444
threshold-limited fraction, six: 0.750
input nonpolar volume fraction: 0.20
remanence with nonpolar part, 180-degree: 20.0 uC/cm2
remanence with nonpolar part, six: 33.2 uC/cm2
linear dielectric part at field: 7.70 uC/cm2
rms boundary charge, 180-degree: 40.8 uC/cm2
rms boundary charge, six: 27.3 uC/cm2
bare boundary field, 180-degree: 7.7 MV/cm
bare boundary field, six: 5.1 MV/cm
fraction of grains changing axis: 0.667
gain per changing grain over Ps E: 0.4968
field-energy gain per changing grain: 74.5 MJ/m3
input Young modulus: 200 GPa
input axis-change strain: 0.030
elastic cost, one axis held, others free: 90.0 MJ/m3
one-axis elastic cost / field gain: 1.21
input breakdown field: 4.5 MV/cm
poling field / breakdown field: 0.67
input temperature: 300 K
Ps E times grain volume / kT: 3.62e+04
tests ok
```
